**Silicene: spin-valley gaps, critical field and quantum-capacitance steps**

With intrinsic spin-orbit energy λ, half buckling height ℓ and total perpendicular field F, valley η and spin s have the gap 2|eℓF − ηsλ|; Rashba terms are neglected. One time-reversed pair of gaps closes at F_c = λ/(eℓ), where its electron and hole capacitance steps meet at neutrality with zero height, while the other steps lie at |μ| = 2λ. The program builds the lattice Hamiltonian bond by bond and asserts that its spectrum, valley labels, sublattice charge and closing field agree with the derived formulas. It also asserts the density of states against areas of lattice energy pockets, and the finite-temperature capacitance against differentiated carrier integrals. Field scans at 10% below and above T* = 29.3 K assert that the neutrality capacitance peaks at nonzero field below T* and at zero field above it. For rough silicene parameters the output gives F_c = 1.70 MV/cm and an upper step at 7.8 meV. A screening estimate that treats the sublattice charges as infinitely thin, uniform planes raises the applied vacuum field to about 6.1 MV/cm, but this value depends strongly on the assumed shape of the charges and is not fixed by the one-orbital model. At 300 K the steps are washed out.

## Numerical check

```python
"""Silicene with intrinsic spin-orbit coupling in a perpendicular field, no Rashba.

Result under test: valley eta and spin s have the gap 2|U - eta*s*lam|, U = e*ell*F.
One time-reversed pair of gaps closes at F_c = lam/(e*ell).  There the electron and
hole steps of that pair in the quantum capacitance meet at mu = 0 with zero height,
while the other steps stay at |mu| = 2*lam.

Symbols: t hopping, lam spin-orbit energy, ell half the buckling height, a lattice
constant, F total field across the buckle, mu chemical potential from midgap,
f_k nearest-neighbour sum, g_k spin-orbit form factor (eta at valley eta).
Wave vectors are in units of 1/a in all lattice functions.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

R3 = np.sqrt(3.0)
BONDS = np.array([[0, 1 / R3], [-0.5, -0.5 / R3], [0.5, -0.5 / R3]])  # A to B
CELL_SHIFT = [(0, 0), (0, -1), (1, -1)]        # cell of the B atom on each bond
LEFT_HOPS = np.array([[1, 0], [-0.5, R3 / 2], [-0.5, -R3 / 2]])
PRIMITIVE = np.array([[1, 0], [0.5, R3 / 2]])
K_POINT = np.array([4 * np.pi / 3, 0.0])


def cross(u, w):
    return u[0] * w[1] - u[1] * w[0]


def torus_hamiltonian(s, U, lam, t, L):
    """Real-space Hamiltonian of one spin on an L x L torus, built bond by bond."""
    H = np.zeros((2 * L * L, 2 * L * L), complex)

    def site(m, n, sub):
        return 2 * ((m % L) * L + n % L) + sub

    for m in range(L):
        for n in range(L):
            A, B = site(m, n, 0), site(m, n, 1)
            H[A, A] += U
            H[B, B] -= U
            for p, (pm, pn) in enumerate(CELL_SHIFT):
                nb = site(m + pm, n + pn, 1)
                H[A, nb] -= t
                H[nb, A] -= t
                for q, (qm, qn) in enumerate(CELL_SHIFT):
                    if p == q:
                        continue
                    amp = 1j * lam * s / (3 * R3)
                    turn = np.sign(cross(BONDS[p], -BONDS[q]))
                    H[site(m + pm - qm, n + pn - qn, 0), A] += amp * turn
                    turn = np.sign(cross(-BONDS[p], BONDS[q]))
                    H[site(m - pm + qm, n - pn + qn, 1), B] += amp * turn
    return H


def form_factors(kx, ky):
    f = sum(np.exp(1j * (kx * d[0] + ky * d[1])) for d in BONDS)
    g = -2 / (3 * R3) * sum(np.sin(kx * b[0] + ky * b[1]) for b in LEFT_HOPS)
    return np.abs(f), g


def mass_and_energy(kx, ky, s, U, lam, t):
    f, g = form_factors(kx, ky)
    mass = U - s * lam * g
    return mass, np.sqrt((t * f) ** 2 + mass ** 2)


def k_grid(N, shift=0.0):
    i, j = np.meshgrid((np.arange(N) + shift) / N, (np.arange(N) + shift) / N)
    inv = 2 * np.pi * np.linalg.inv(PRIMITIVE)
    return inv[0, 0] * i + inv[0, 1] * j, inv[1, 0] * i + inv[1, 1] * j


# ---- real-space lattice against the closed band formula (energies in units of t)
L, lam0, U0 = 6, 0.13, 0.31
kx, ky = k_grid(L)
cells = [(m, n) for m in range(L) for n in range(L)]
for s in (1, -1):
    H = torus_hamiltonian(s, U0, lam0, 1.0, L)
    assert np.allclose(H, H.conj().T)
    ev, vec = np.linalg.eigh(H)
    mass, en = mass_and_energy(kx, ky, s, U0, lam0, 1.0)
    assert np.allclose(ev, np.sort(np.r_[en.ravel(), -en.ravel()]), atol=1e-10)
    weight = np.sum(np.abs(vec[:, :L * L]) ** 2, axis=1)
    imbalance = (weight[1::2].sum() - weight[0::2].sum()) / L ** 2
    assert abs(imbalance - np.mean(mass / en)) < 1e-10
    for eta in (1, -1):     # plane wave on one sublattice at valley eta
        wave = np.exp(1j * np.array([eta * K_POINT @ (np.array(c) @ PRIMITIVE)
                                     for c in cells]))
        for sub, sign in ((0, 1), (1, -1)):
            psi = np.zeros(2 * L * L, complex)
            psi[sub::2] = wave
            assert np.allclose(H @ psi, sign * (U0 - eta * s * lam0) * psi,
                               atol=1e-10)

# ---- closing field found by scanning the real-space spectrum
scan = np.linspace(0, 0.26, 53)
lowest = np.array([min(np.abs(np.linalg.eigvalsh(
    torus_hamiltonian(s, u, lam0, 1.0, L))).min() for s in (1, -1)) for u in scan])
assert abs(scan[np.argmin(lowest)] - lam0) < 1e-9
assert np.allclose(lowest, np.abs(lam0 - scan), atol=1e-9)

# ---- curvature at the valley, with a large spin-orbit term so that it matters
for s in (1, -1):
    for eta in (1, -1):
        for ang in (0.3, 1.4):
            dq = 1e-3 * np.array([np.cos(ang), np.sin(ang)])
            e2 = np.mean([mass_and_energy(*(eta * K_POINT + sg * dq), s, 0.2, 0.4,
                                          1.0)[1] ** 2 for sg in (1, -1)])
            gap = 0.2 - eta * s * 0.4
            assert abs((e2 - gap ** 2) / 1e-6
                       - (0.75 + eta * s * 0.4 * gap / 2)) < 1e-4

# ---- example parameters (rough values, lam at the high end); energies in meV
a_nm, t, lam, ell_nm, T = 0.386, 1100.0, 3.9, 0.023, 2.0
hv = R3 / 2 * t                      # hbar*v/a in meV
kB = sc.k / sc.e * 1e3               # meV/K
velocity = hv * 1e-3 * sc.e * a_nm * 1e-9 / sc.hbar
F_c = lam * 1e-3 / (ell_nm * 1e-9) / 1e8      # MV/cm
per_cm2 = 1 / (a_nm * 1e-7) ** 2              # 1/a^2 in cm^-2
cap_unit = sc.e * 1e3 * per_cm2 * 1e6         # e^2/(meV a^2) in uF/cm2

gx, gy = k_grid(300)
for ratio in (0, 0.5, 1, 1.5):
    bottom = min(mass_and_energy(gx, gy, s, ratio * lam, lam, t)[1].min()
                 for s in (1, -1))
    assert abs(bottom - abs(1 - ratio) * lam) < 1e-8


def edges(U):
    return abs(lam - abs(U)), lam + abs(U)


def dos(E, U):
    """Continuum density of states in 1/(meV a^2)."""
    return abs(E) / (np.pi * hv ** 2) * sum(abs(E) > d for d in edges(U))


def lattice_density(E, U, n_angle=24):
    """Electrons per a^2 in the lattice pockets up to energy E at zero temperature."""
    area = 0.0
    for s in (1, -1):
        for eta in (1, -1):
            K = eta * K_POINT
            if mass_and_energy(*K, s, U, lam, t)[1] >= E:
                continue
            for ang in 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle:
                u = np.array([np.cos(ang), np.sin(ang)])
                q = brentq(lambda r: mass_and_energy(*(K + r * u), s, U, lam, t)[1]
                           - E, 0, 2 * E / hv)
                area += np.pi * q * q / n_angle
    return area / (4 * np.pi ** 2)


worst_lattice = 0.0
for ratio, E_ratio in ((0, 0.9), (0, 1.3), (0.5, 1.0), (0.5, 2.0), (1, 1.0),
                       (1, 2.5), (1.5, 1.0), (1.5, 3.0)):
    E, U, h = E_ratio * lam, ratio * lam, 0.01 * lam
    numeric = (lattice_density(E + h, U) - lattice_density(E - h, U)) / (2 * h)
    formula = dos(E, U)
    if formula == 0:
        assert numeric == 0
    else:
        worst_lattice = max(worst_lattice, abs(numeric / formula - 1))
assert worst_lattice < 1e-3

n_upper = (2 * lam) ** 2 / (2 * np.pi * hv ** 2)
assert abs(lattice_density(2 * lam * (1 - 1e-9), lam) / n_upper - 1) < 1e-3


def cq(mu, U, temp):
    """Quantum capacitance at finite temperature in uF/cm2."""
    kT, total = kB * temp, 0.0
    for d in edges(U):
        for m in (mu, -mu):
            total += d * expit((m - d) / kT) + kT * np.logaddexp(0, (m - d) / kT)
    return total * cap_unit / (np.pi * hv ** 2)


def carrier_integral(mu, U, temp):
    kT, total = kB * temp, 0.0
    for d in edges(U):
        total += quad(lambda E: E * (expit((mu - E) / kT) - expit((-mu - E) / kT)),
                      d, d + abs(mu) + 45 * kT, epsabs=1e-11, epsrel=1e-11,
                      limit=300)[0]
    return total / (np.pi * hv ** 2)


for mu, ratio, temp in ((0.0, 1, 10), (5.0, 0.5, 10), (7.8, 1, 20), (3.0, 1.5, 300)):
    h = 0.01
    slope = (carrier_integral(mu + h, ratio * lam, temp)
             - carrier_integral(mu - h, ratio * lam, temp)) / (2 * h)
    assert abs(slope * cap_unit / cq(mu, ratio * lam, temp) - 1) < 1e-4

# ---- field at which the neutrality capacitance is largest
field_ratio = np.linspace(0, 1.5, 3001)


def peak_ratio(temp):
    return field_ratio[np.argmax(cq(0.0, field_ratio * lam, temp))]


x0 = brentq(lambda x: x * np.tanh(x / 2) - 1, 0.5, 3)
T_star = lam / (kB * x0)
assert abs(peak_ratio(T) - 1) < 1e-3
assert peak_ratio(0.9 * T_star) > 0.1
assert peak_ratio(1.1 * T_star) == 0

# ---- neglected Rashba terms, rough strengths in meV, at the critical field
# Time reversal gives the intrinsic term the same sign in both valleys.  The factor
# eta before rashba_intrinsic reverses it at eta = -1, so HR only bounds the size of
# the shift, which stays below 1e-4 meV for either sign.
rashba_field, rashba_intrinsic = 0.01, 0.7
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)
rashba_shift = 0.0
for eta in (1, -1):
    for q in np.linspace(0, 2 * lam / hv, 21):
        for ang in np.linspace(0, 2 * np.pi, 12, endpoint=False):
            qx, qy = q * np.cos(ang), q * np.sin(ang)
            H0 = (hv * np.kron(eta * qx * sx + qy * sy, one)
                  + lam * np.kron(sz, one) - eta * lam * np.kron(sz, sz))
            HR = (rashba_field / 2 * (eta * np.kron(sx, sy) - np.kron(sy, sx))
                  - eta * rashba_intrinsic * np.kron(sz, qy * sx - qx * sy))
            change = np.linalg.eigvalsh(H0 + HR) - np.linalg.eigvalsh(H0)
            rashba_shift = max(rashba_shift, np.abs(change).max())
assert rashba_shift < 0.01 * lam


# ---- screening by the sheet's own sublattice charge (smeared planes, pi electrons)
def sublattice_charge(U, N):
    px, py = k_grid(N, 0.5)
    total = 0.0
    for s in (1, -1):
        mass, en = mass_and_energy(px, py, s, U, lam, t)
        total += np.mean(mass / en)
    return total


transfer = sublattice_charge(lam, 1000)
assert abs(sublattice_charge(lam, 500) / transfer - 1) < 0.02   # grid convergence
cell_area = R3 / 2 * (a_nm * 1e-9) ** 2
F_back = sc.e * transfer / (2 * cell_area * sc.epsilon_0) / 1e8
F_applied = F_c + F_back
kappa, oxide_nm, breakdown = 3.9, 10.0, 10.0
F_oxide = F_applied / kappa
C_gate = kappa * sc.epsilon_0 / (oxide_nm * 1e-9) * 100
F_drift = sc.e * n_upper * per_cm2 * 1e4 / (2 * sc.epsilon_0) / 1e8

print(f"lattice constant a = {a_nm} nm")
print(f"hopping t = {t / 1e3:.1f} eV")
print(f"spin-orbit energy lambda = {lam} meV")
print(f"half buckling height ell = {ell_nm} nm")
print(f"Dirac velocity v = {velocity:.3e} m/s")
print(f"hbar*v = {hv * a_nm * 1e-3:.4f} eV nm")
print(f"critical field F_c (total field) = {F_c:.3f} MV/cm")
print(f"critical field F_c = {F_c * 0.1:.4f} V/nm")
for ratio in (0, 0.5, 1, 1.5):
    lo, up = edges(ratio * lam)
    h_lo, h_up = (d * cap_unit / (np.pi * hv ** 2) for d in (lo, up))
    print(f"F/F_c = {ratio}: F = {ratio * F_c:.3f} MV/cm")
    print(f"  gaps: small {2 * lo:.2f} meV, large {2 * up:.2f} meV")
    print(f"  step positions |mu|: {lo:.2f} and {up:.2f} meV")
    print(f"  step heights: {h_lo:.4f} and {h_up:.4f} uF/cm2")
print(f"density at upper step, F = F_c: {n_upper * per_cm2:.3e} cm^-2")
print(f"temperature T = {T} K, kT = {kB * T:.4f} meV")
print(f"C_Q at mu = 0, F = F_c, {T} K: {cq(0, lam, T):.5f} uF/cm2")
print(f"C_Q at mu = 0, F = 0.5 F_c, {T} K: {cq(0, lam / 2, T):.2e} uF/cm2")
print(f"C_Q 1 meV below upper step, F_c, {T} K: {cq(2*lam-1, lam, T):.4f} uF/cm2")
print(f"C_Q 1 meV above upper step, F_c, {T} K: {cq(2*lam+1, lam, T):.4f} uF/cm2")
print(f"x0 = {x0:.4f} (pure number), T* = {T_star:.1f} K")
for temp in (T, 20.0, 25.0, 35.0):
    print(f"neutrality C_Q largest at F/F_c = {peak_ratio(temp):.3f} for {temp} K")
print(f"300 K: kT = {300 * kB:.2f} meV")
print(f"300 K, F_c: C_Q at mu = 0: {cq(0, lam, 300):.4f} uF/cm2")
print(f"300 K, F_c: C_Q at mu = 2 lambda: {cq(2 * lam, lam, 300):.4f} uF/cm2")
print(f"Rashba inputs: {rashba_field} meV (field), {rashba_intrinsic} meV (intrinsic)")
print(f"largest Rashba band shift at F_c: {rashba_shift:.4f} meV")
print(f"largest lattice correction to density of states: {worst_lattice:.1e} (relative)")
print(f"field change while filling to upper step: {F_drift:.5f} MV/cm")
print(f"sublattice charge difference at F_c: {transfer:.5f} electrons per cell")
print(f"opposing field of that charge: {F_back:.2f} MV/cm")
print(f"applied vacuum field, thin-plane estimate: {F_applied:.2f} MV/cm")
print(f"applied field / F_c = {F_applied / F_c:.2f} (ratio)")
print(f"field in oxide of permittivity {kappa}: {F_oxide:.2f} MV/cm")
print(f"rough oxide breakdown field (input): {breakdown:.0f} MV/cm")
print(f"gate capacitance, {oxide_nm:.0f} nm oxide: {C_gate:.3f} uF/cm2")
assert F_oxide < breakdown
print("checks complete")
```

It prints:

```
lattice constant a = 0.386 nm
hopping t = 1.1 eV
spin-orbit energy lambda = 3.9 meV
half buckling height ell = 0.023 nm
Dirac velocity v = 5.587e+05 m/s
hbar*v = 0.3677 eV nm
critical field F_c (total field) = 1.696 MV/cm
critical field F_c = 0.1696 V/nm
F/F_c = 0: F = 0.000 MV/cm
  gaps: small 7.80 meV, large 7.80 meV
  step positions |mu|: 3.90 and 3.90 meV
  step heights: 0.1471 and 0.1471 uF/cm2
F/F_c = 0.5: F = 0.848 MV/cm
  gaps: small 3.90 meV, large 11.70 meV
  step positions |mu|: 1.95 and 5.85 meV
  step heights: 0.0735 and 0.2206 uF/cm2
F/F_c = 1: F = 1.696 MV/cm
  gaps: small 0.00 meV, large 15.60 meV
  step positions |mu|: 0.00 and 7.80 meV
  step heights: 0.0000 and 0.2942 uF/cm2
F/F_c = 1.5: F = 2.543 MV/cm
  gaps: small 3.90 meV, large 19.50 meV
  step positions |mu|: 1.95 and 9.75 meV
  step heights: 0.0735 and 0.3677 uF/cm2
density at upper step, F = F_c: 7.161e+09 cm^-2
temperature T = 2.0 K, kT = 0.1723 meV
C_Q at mu = 0, F = F_c, 2.0 K: 0.00901 uF/cm2
C_Q at mu = 0, F = 0.5 F_c, 2.0 K: 1.95e-06 uF/cm2
C_Q 1 meV below upper step, F_c, 2.0 K: 0.2574 uF/cm2
C_Q 1 meV above upper step, F_c, 2.0 K: 0.6630 uF/cm2
x0 = 1.5434 (pure number), T* = 29.3 K
neutrality C_Q largest at F/F_c = 1.000 for 2.0 K
neutrality C_Q largest at F/F_c = 0.898 for 20.0 K
neutrality C_Q largest at F/F_c = 0.684 for 25.0 K
neutrality C_Q largest at F/F_c = 0.000 for 35.0 K
300 K: kT = 25.85 meV
300 K, F_c: C_Q at mu = 0: 2.6815 uF/cm2
300 K, F_c: C_Q at mu = 2 lambda: 2.7262 uF/cm2
Rashba inputs: 0.01 meV (field), 0.7 meV (intrinsic)
largest Rashba band shift at F_c: 0.0000 meV
largest lattice correction to density of states: 3.2e-05 (relative)
field change while filling to upper step: 0.00648 MV/cm
sublattice charge difference at F_c: 0.00634 electrons per cell
opposing field of that charge: 4.44 MV/cm
applied vacuum field, thin-plane estimate: 6.14 MV/cm
applied field / F_c = 3.62 (ratio)
field in oxide of permittivity 3.9: 1.57 MV/cm
rough oxide breakdown field (input): 10 MV/cm
gate capacitance, 10 nm oxide: 0.345 uF/cm2
checks complete
```
